# The Fermi hole of beryllium and neon from nucleus to tail: a numerical check

```python
"""Fermi hole of Be and Ne in restricted Hartree-Fock theory (atomic units).
Result under test: h(r1,r2) = -gamma(r1,r2)^2 / n(r1) has charge -1 for every
reference point r1, and for r1 in the tail it remains on the valence shell.
gamma = one-spin density matrix, n = one-spin density, r1 = electron position,
r2 = position in the hole, V(r1) = Coulomb potential of the hole at r1."""
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf import gto, scf

ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10


class Atom:
    """Closed-shell Hartree-Fock atom in an even-tempered Gaussian basis."""

    def __init__(self, symbol, lowest, ratio, number_s, number_p):
        shells = [[0, [lowest * ratio**k, 1.0]] for k in range(number_s)]
        shells += [[1, [lowest * ratio**k, 1.0]] for k in range(number_p)]
        self.mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: shells},
                         verbose=0)
        self.mf = scf.RHF(self.mol)
        self.mf.conv_tol = 1e-10
        self.mf.max_cycle = 100
        self.energy = self.mf.kernel()
        assert self.mf.converged
        occupied = self.mf.mo_occ > 0
        self.coeff = self.mf.mo_coeff[:, occupied]
        levels = self.mf.mo_energy[occupied]
        self.highest = np.abs(levels - levels[-1]) < 1e-3

    def orbitals(self, points):
        points = np.ascontiguousarray(np.atleast_2d(points), dtype=float)
        return self.mol.eval_gto("GTOval_sph", points) @ self.coeff

    def weights(self, r):
        """Share of each occupied orbital in n at (0, 0, r)."""
        squares = self.orbitals([0.0, 0.0, r])[0]**2
        return squares / squares.sum()

    def hole_potential(self, r):
        values = self.orbitals([0.0, 0.0, r])[0]
        vector = self.coeff @ values
        with self.mol.with_rinv_origin((0.0, 0.0, r)):
            inverse_distance = self.mol.intor("int1e_rinv")
        return -(vector @ inverse_distance @ vector) / (values @ values)


# Three-dimensional grid: logarithmic radius, two half-ranges of cos(theta)
log_r = np.linspace(np.log(1e-5), np.log(60.0), 401)
radius = np.exp(log_r)
log_step = log_r[1] - log_r[0]
node, node_weight = np.polynomial.legendre.leggauss(6)
cosine = np.concatenate([(node - 1) / 2, (node + 1) / 2])
cosine_weight = np.concatenate([node_weight, node_weight]) / 2
azimuth = (np.arange(6) + 0.25) * 2 * np.pi / 6
R, C, A = np.meshgrid(radius, cosine, azimuth, indexing="ij")
S = np.sqrt(1 - C**2)
grid = np.stack([R * S * np.cos(A), R * S * np.sin(A), R * C],
                axis=-1).reshape(-1, 3)
angular_weight = (cosine_weight[:, None] * np.full(6, 2 * np.pi / 6))
volume = (log_step * radius[:, None, None]**3 * angular_weight).ravel()
grid_r = R.ravel()
grid_z = grid[:, 2]

# Ball of radius 1 bohr around the electron (hole is symmetric about z)
ball_node, ball_weight = np.polynomial.legendre.leggauss(60)
ball_s, ball_c = np.meshgrid((ball_node + 1) / 2, ball_node, indexing="ij")
ball_volume = (2 * np.pi * ball_s**2
               * np.outer(ball_weight / 2, ball_weight)).ravel()


def study(symbol, references, number_p, plot_end, table_radii):
    atom = Atom(symbol, 0.015, 1.8, 29, 19 if number_p else 0)
    check = Atom(symbol, 0.020, 2.0, 24, 15 if number_p else 0)
    basis_change = abs(atom.energy - check.energy)
    assert basis_change < 1e-3
    last = references[-1]
    top_weight = atom.weights(last)[atom.highest].sum()
    check_weight = check.weights(last)[check.highest].sum()
    assert abs(top_weight - check_weight) < 0.02

    # Core-valence boundary: the minimum of the radial density
    line = np.linspace(0.02, 3.0, 2981)
    on_axis = np.column_stack([0 * line, 0 * line, line])
    radial = line**2 * (atom.orbitals(on_axis)**2).sum(axis=1)
    inner = radial[1:-1]
    minima = np.where((inner < radial[:-2]) & (inner < radial[2:]))[0] + 1
    assert len(minima) == 1
    boundary = line[minima[0]]
    switch = brentq(lambda r: atom.weights(r)[0] - 0.5,
                    boundary / 2, boundary * 2)

    # Exchange energy: hole potential against the exchange matrix
    coarse = radius[::4]
    density = (atom.orbitals(np.column_stack(
        [0 * coarse, 0 * coarse, coarse]))**2).sum(axis=1)
    # points with n below 1e-20, far outside the atom, contribute negligibly
    energy_hole = sum(4 * np.pi * r**3 * 4 * log_step * n
                      * atom.hole_potential(r)
                      for r, n in zip(coarse, density) if n > 1e-20)
    dm = atom.mf.make_rdm1()
    exchange_matrix = atom.mf.get_jk(atom.mol, dm)[1]
    energy_matrix = -0.25 * np.sum(dm * exchange_matrix)
    assert abs(energy_hole - energy_matrix) < 1e-5 * abs(energy_matrix)

    orbital_grid = atom.orbitals(grid)

    def hole_density(values, orbitals):
        return (orbitals @ values)**2 / (values @ values)

    # Unit charge for a reference point in a general direction
    off_axis = atom.orbitals([0.3, -0.5, 0.7])[0]
    assert abs(volume @ hole_density(off_axis, orbital_grid) - 1) < 1e-6

    rows, profiles = [], []
    for r1 in references:
        values = atom.orbitals([0.0, 0.0, r1])[0]
        n1 = values @ values
        hole = hole_density(values, orbital_grid)

        # Pair density of the determinant from its two-electron minors
        sample = orbital_grid[::997]
        pair = np.zeros(len(sample))
        for i in range(len(values)):
            for j in range(i):
                pair += (values[i] * sample[:, j]
                         - values[j] * sample[:, i])**2
        expected = (sample**2).sum(axis=1) - hole[::997]
        assert np.allclose(pair / n1, expected, rtol=1e-8, atol=1e-9)

        charge = volume @ hole
        assert abs(charge - 1) < 1e-6
        profile = CubicSpline(radius, radius**2 * (
            hole.reshape(len(radius), -1) @ angular_weight.ravel()))
        outer = profile.integrate(boundary, radius[-1])
        mean_radius = volume @ (hole * grid_r)
        front = volume @ (hole * (grid_z > 0))
        ball = np.column_stack([
            (ball_s * np.sqrt(1 - ball_c**2)).ravel(), 0 * ball_volume,
            r1 + (ball_s * ball_c).ravel()])
        near = ball_volume @ hole_density(values, atom.orbitals(ball))
        scaled_potential = -r1 * atom.hole_potential(r1)
        rows.append([r1, -charge, values[0]**2 / n1, outer, mean_radius,
                     near, front, scaled_potential, n1])
        profiles.append(profile)

        # Distance of the hole from the density of a single orbital: the
        # combination of highest-level orbitals weighted by their values at r1
        if r1 > 0:
            part = values * atom.highest
            weight = part @ part / n1
            level_density = (orbital_grid @ part)**2 / (part @ part)
            difference = volume @ np.abs(hole - level_density)
            bound = 2 * np.sqrt(max(0.0, 1 - weight))
            assert difference <= bound + 1e-6
    # Values left from the last reference point describe the tail
    dipole = volume @ (hole * grid_z)
    quadrupole = volume @ (hole * (3 * grid_z**2 - grid_r**2) / 2)
    multipole = 1 + dipole / last + quadrupole / last**2
    assert abs(multipole - scaled_potential) < 1e-3

    rows = np.array(rows)
    assert rows[0, 3] < 0.2 and rows[-1, 3] > 0.85
    assert rows[-1, 2] < 1e-3 and rows[-1, 5] < 0.01
    assert abs(rows[-1, 4] - rows[-2, 4]) < 0.1 < last - references[-2]
    if number_p == 0:
        assert np.allclose(rows[:, 6], 0.5, atol=1e-6)
    else:
        assert np.all(rows[1:, 6] > 0.5)

    print(f"{symbol}: E_HF = {atom.energy:.5f} hartree,"
          f" basis change {basis_change:.1e} hartree")
    print(f"shell boundary {boundary:.3f} bohr = {boundary*ANGSTROM:.3f} A;"
          f" 1s weight 1/2 at {switch:.3f} bohr")
    print(f"E_x: hole {energy_hole:.5f}, matrix {energy_matrix:.5f} hartree")
    print("r1/bohr charge/e w_1s  outer <r2>/bohr near front  -r1*V n(r1)/bohr^-3")
    for row in rows:
        print("{:5.2f} {:9.6f} {:6.4f} {:6.4f} {:6.3f} {:8.5f}"
              " {:6.4f} {:6.4f} {:9.2e}".format(*row))
    print(f"tail: top-level weight {weight:.5f}, difference {difference:.4f},"
          f" bound {bound:.4f}")
    print(f"tail: <z> {dipole:.4f} bohr, <r^2 P2> {quadrupole:.4f} bohr^2,"
          f" multipole -r1*V {multipole:.5f}")
    print(f"tail: mean hole radius {mean_radius*ANGSTROM:.3f} A,"
          f" electron at {last*ANGSTROM:.3f} A")
    plot_r = np.linspace(0, plot_end, 31)
    print(f"plot: r2 = 0 to {plot_end:.1f} bohr, step {plot_r[1]:.1f} bohr,"
          " 9 = row maximum")
    for r1, profile in zip(references, profiles):
        height = np.maximum(profile(plot_r), 0)
        digits = np.rint(9 * height / height.max()).astype(int)
        print(f"r1={r1:4.2f} |" + "".join(map(str, digits)) + "|")
    print("r2/bohr; radial hole charge (e/bohr) for r1 in the order above")
    for r2 in table_radii:
        print(f"{r2:5.2f} " + " ".join(f"{p(r2):8.4f}" for p in profiles))


print("near = hole charge within 1 bohr of the electron; charges in e")
study("Be", [0.0, 0.5, 1.0, 2.0, 4.0, 8.0], 0, 6.0,
      [0.25, 0.5, 1.0, 2.0, 4.0])
study("Ne", [0.0, 0.2, 0.4, 1.0, 2.5, 5.0], 1, 3.0,
      [0.1, 0.2, 0.4, 0.8, 1.6])
print("all tests passed")
```

Running it gives:

```
near = hole charge within 1 bohr of the electron; charges in e
Be: E_HF = -14.57302 hartree, basis change 2.2e-07 hartree
shell boundary 1.095 bohr = 0.579 A; 1s weight 1/2 at 1.034 bohr
E_x: hole -2.66691, matrix -2.66691 hartree
r1/bohr charge/e w_1s  outer <r2>/bohr near front  -r1*V n(r1)/bohr^-3
 0.00 -1.000000 0.9679 0.0271  0.452  0.96594 0.5000 0.0000  1.76e+01
 0.50 -1.000000 0.9953 0.0136  0.412  0.91611 0.5000 0.9273  3.95e-01
 1.00 -1.000000 0.5736 0.4735  1.466  0.22078 0.5000 0.7463  2.01e-02
 2.00 -1.000000 0.0016 0.9591  2.654  0.03023 0.5000 0.7819  7.88e-03
 4.00 -1.000000 0.0000 0.9561  2.649  0.00298 0.5000 0.9793  6.35e-04
 8.00 -1.000000 0.0000 0.9561  2.649  0.00001 0.5000 0.9999  1.83e-06
tail: top-level weight 1.00000, difference 0.0000, bound 0.0000
tail: <z> 0.0000 bohr, <r^2 P2> -0.0000 bohr^2, multipole -r1*V 1.00000
tail: mean hole radius 1.402 A, electron at 4.233 A
plot: r2 = 0 to 6.0 bohr, step 0.2 bohr, 9 = row maximum
r1=0.00 |0984200000000000000000000000000|
r1=0.50 |0984210000000000000000000000000|
r1=1.00 |0996433222222221111111000000000|
r1=2.00 |0100135689998876654332221111100|
r1=4.00 |0110125689998876654332221111100|
r1=8.00 |0110125689998876654332221111100|
r2/bohr; radial hole charge (e/bohr) for r1 in the order above
 0.25   1.9880   1.9716   0.8208   0.0294   0.0514   0.0515
 0.50   1.2247   1.2400   0.6264   0.0010   0.0058   0.0059
 1.00   0.0995   0.1274   0.2521   0.1175   0.1075   0.1075
 2.00   0.0078   0.0003   0.1845   0.3960   0.3954   0.3954
 4.00   0.0041   0.0006   0.0545   0.1275   0.1277   0.1277
Ne: E_HF = -128.54705 hartree, basis change 8.7e-05 hartree
shell boundary 0.307 bohr = 0.162 A; 1s weight 1/2 at 0.279 bohr
E_x: hole -12.10834, matrix -12.10834 hartree
r1/bohr charge/e w_1s  outer <r2>/bohr near front  -r1*V n(r1)/bohr^-3
 0.00 -1.000000 0.9477 0.0697  0.176  0.98329 0.5000 0.0000  3.06e+02
 0.20 -1.000000 0.8287 0.2133  0.292  0.92867 0.5752 0.8895  7.22e+00
 0.40 -1.000000 0.0956 0.9004  0.887  0.73233 0.8633 0.8041  1.48e+00
 1.00 -1.000000 0.0000 0.9576  0.945  0.64180 0.8719 1.3458  2.31e-01
 2.50 -1.000000 0.0000 0.9536  0.959  0.01225 0.7355 1.1834  1.60e-03
 5.00 -1.000000 0.0000 0.9520  0.965  0.00001 0.5653 1.0361  1.22e-06
tail: top-level weight 0.99364, difference 0.1339, bound 0.1595
tail: <z> 0.0829 bohr, <r^2 P2> 0.4883 bohr^2, multipole -r1*V 1.03611
tail: mean hole radius 0.511 A, electron at 2.646 A
plot: r2 = 0 to 3.0 bohr, step 0.1 bohr, 9 = row maximum
r1=0.00 |0951000000000000000000000000000|
r1=0.20 |0952100000000000000000000000000|
r1=0.40 |0346799987655433221111100000000|
r1=1.00 |0113689988765433221111100000000|
r1=2.50 |0024789988765433222111110000000|
r1=5.00 |0025789988765433222111110000000|
r2/bohr; radial hole charge (e/bohr) for r1 in the order above
 0.10   5.3485   4.3549   0.2749   0.0767   0.0464   0.0312
 0.20   2.9191   2.5398   0.3953   0.1478   0.1868   0.2033
 0.40   0.1221   0.3232   0.7453   0.6671   0.6972   0.7109
 0.80   0.0444   0.1469   0.8376   0.9366   0.8883   0.8675
 1.60   0.0095   0.0422   0.2120   0.2292   0.2414   0.2466
all tests passed
```
